The MICZ-Kepler problem: so(4) symmetry, spectrum and degeneracy, part 1

(Sections cited here and not found follow in the second part.)

A spinless charged particle moves without relativity around a fixed centre that carries an attractive Coulomb charge Z > 0 and a magnetic monopole of dimensionless strength s, and it feels in addition a repulsive potential s²/r². In Rydberg units (ħ = 1, mass 1/2, e² = 2, lengths in bohr, energies in Ry) the Hamiltonian is

H = π² + s²/r² − 2Z/r,  π = −i∇ − A,  curl A = s r̂/r²,

where r̂ is the unit radial vector and the particle's charge is absorbed in A. The result is the following. The number 2s must be an integer. The vectors

J = r×π − s r̂,  R = ½(π×J − J×π) − Z r̂

commute with H. On a bound level, J and K = R/√(−E) close the Lie algebra so(4), and the level is one copy of the representation (j1, j2) with

j1 = (n − 1 + s)/2,  j2 = (n − 1 − s)/2,

E = −Z²/n²,  n = |s| + 1, |s| + 2, …,  degeneracy n² − s².

Three qualifications belong to the statement. The labels differ only for s ≠ 0, since j1 − j2 = s. For half-odd s the group that acts on a level is the double cover Spin(4) = SU(2)×SU(2) and not SO(4) itself. The algebra is so(4) only for E < 0. The term s²/r² is a potential added to the minimally coupled Hamiltonian; to see what it does, the family H_λ = π² + λ/r² − 2Z/r is also considered, with H = H_λ at λ = s².

## Part I. Derivation from the conserved vectors

### Commutators and the rotation generator

A potential with the required curl, regular everywhere except on the negative z axis, is

A_N = s(−y, x, 0)/(r(r + z)) = φ̂ s(1 − cosθ)/(r sinθ).

Its radial curl is (1/(r sinθ)) ∂_θ(sinθ A_φ) = s/r², and the θ component −(1/r)∂_r(r A_φ) vanishes because r A_φ does not depend on r. From π_i = −i∂_i − A_i,

[x_i, π_j] = iδ_ij,  [π_i, f] = −i∂_i f,  [π_i, π_j] = i(∂_i A_j − ∂_j A_i) = iε_ijk s x_k/r³.  (1)

Products of operator vectors keep their order, (U×V)_i = ε_ijk U_j V_k. Relabelling j and k in V×U gives

(U×V + V×U)_i = ε_ijk [U_j, V_k].  (2)

Let L = r×π. With (1), [L_i, x_l] = −iε_ijl x_j = iε_ilj x_j. For π there is an extra term from the field:

[L_i, π_l] = ε_ijk([x_j, π_l]π_k + x_j[π_k, π_l]) = iε_ilk π_k + iε_ijk ε_klm x_j s x_m/r³.

Since ε_ijk ε_klm = δ_il δ_jm − δ_im δ_jl, the extra term is i(s/r)(δ_il − r̂_i r̂_l). On the other hand [r̂_i, π_l] = i∂_l r̂_i = (i/r)(δ_il − r̂_i r̂_l). The combination J = L − s r̂ cancels the extra term, while L + s r̂ would double it; this fixes the sign. Because r̂ commutes with x,

[J_i, V_j] = iε_ijk V_k  (3)

holds for V = r and V = π. An operator obeying (3) is called a vector operator. The commutator with J_i obeys the product rule and acts on each vector index as the same infinitesimal rotation, under which δ_ij and ε_ijk are invariant. Hence dot products of vector operators commute with J, and cross products are again vector operators. In particular r² and π² commute with J, so [H_λ, J] = 0 for every λ; and L, r̂ and J are vector operators, so (3) with V = J is the angular momentum algebra, J×J = iJ.

Next, r̂·L = ε_ijk x_i x_j π_k/r = 0. The reversed product L·r̂ equals r̂·L, because the two differ by Σ_i [L_i, r̂_i] = Σ_i [J_i, r̂_i], which vanishes by (3). Therefore

r̂·J = J·r̂ = −s,  J² = L² + s².  (4)

L is Hermitian, so J² ≥ s² in every state. Classically (4) confines the motion to a cone around J.

Two identities hold for any vector operator V. Equations (2) and (3) give (J×V + V×J)_i = ε_ijk iε_jkl V_l = 2iV_i. The product rule gives [J², V_i] = iε_kij(J_k V_j + V_j J_k) = i(V×J − J×V)_i, because ε_kij = ε_ijk makes the first term −i(J×V)_i and the second +i(V×J)_i. With the abbreviation

V♯ = ½(V×J − J×V) = V×J − iV,

the two identities read

J×V + V×J = 2iV,  [J², V] = 2iV♯.  (5)

V♯ is Hermitian if V is, since (V×J)† = −J×V. The vector R is π♯ − Z r̂.

### Splitting into radial and angular operators

Define p = r̂·π − i/r. It is a scalar, so it commutes with J. Since r·A_N = 0, r̂·π = −i∂_r and p = −i(∂_r + 1/r) = −i(1/r)∂_r r, which commutes with r̂ and satisfies [f(r), p] = i f′(r). The radial operators r, p thus commute with the angular operators r̂, J. The identity r̂×(r̂×π) = r̂(r̂·π) − π involves no reordering of π. With r̂×π = L/r and r̂×L = r̂×J,

π = r̂(p + i/r) − (r̂×J)/r = r̂ p − T/r,  T ≡ r̂♯ = r̂×J − i r̂.  (6)

The products of T follow from (3) and (4). Directly, r̂·T = −i and r̂×T = r̂(r̂·J) − J = −s r̂ − J. The commutator is

[T_i, r̂_j] = ε_ikl r̂_k iε_ljm r̂_m = i(δ_ij − r̂_i r̂_j).  (7)

Its trace is 2i, so T·r̂ = −i + 2i = +i. It is symmetric in i and j, so (2) gives T×r̂ = −r̂×T. Also (r̂×J)·J = r̂·(J×J) = i r̂·J, which cancels −i r̂·J. Collecting,

r̂·T = −i,  T·r̂ = i,  T×r̂ = −r̂×T = s r̂ + J,  T·J = 0.  (8)

For the square, T·(r̂×J) = ε_ijk T_i r̂_j J_k = (T×r̂)·J = −s² + J², and −iT·r̂ = 1:

T² = J² − s² + 1.  (9)

For the cross product, (T×(r̂×J))_i = T_j r̂_i J_j − (T·r̂)J_i. Moving T_j through r̂_i with (7) gives T_j r̂_i J_j = r̂_i T·J + iJ_i − i r̂_i r̂·J = iJ_i + i s r̂_i. So T×(r̂×J) = i s r̂, and subtracting iT×r̂ = i s r̂ + iJ leaves

T×T = −iJ.  (10)

Squaring (6), and using [p, 1/r] = i/r²,

π² = p² − (r̂·T) p (1/r) − (T·r̂)(1/r) p + T²/r² = p² + i[p, 1/r] + T²/r² = p² + (J² − s²)/r².

Hence

H_λ = p² + (J² − s² + λ)/r² − 2Z/r,  H = p² + J²/r² − 2Z/r.  (11)

This is the meaning of the matching condition. The kinetic term contains L² = J² − s², and the added potential restores the full J², so that H has the form of the hydrogen Hamiltonian with J in place of the orbital angular momentum.

One more angular vector is needed, T♯. Using ε_ijk ε_jlm = δ_kl δ_im − δ_km δ_il,

((r̂×J)×J)_i = r̂_k J_i J_k − r̂_i J² = r̂_k J_k J_i + iε_ikl r̂_k J_l − r̂_i J² = (−sJ + i r̂×J − r̂J²)_i.

Subtracting i r̂×J gives T×J = −sJ − r̂J², so T♯ = −W with W = sJ + r̂J² + iT. Since J² r̂ = r̂J² + 2iT by (5), W has three equal forms, where {U, V} = UV + VU:

W = sJ + r̂J² + iT = sJ + J² r̂ − iT = sJ + ½{J², r̂}.  (12)

The commutator with J² closes on these vectors. The first two relations below are (5); the third follows from the last form in (12), because J² commutes with J and with itself:

[J², r̂] = 2iT,  [J², T] = −2iW,  [J², W] = ½{J², 2iT} = i{J², T}.  (13)

The operation ♯ acts only on angular factors, so (6) gives π♯ = T p + W/r and

R = T p + W/r − Z r̂.  (14)

### Conservation of R

For angular operators A, B and radial operators a, b, expanding both sides shows [Aa, Bb] = ½[A, B]{a, b} + ½{A, B}[a, b]. Also [p², g] = p[p, g] + [p, g]p = −i{p, g′}. The three terms of H and the three of R give nine commutators. Four vanish at once: [p², Tp], [p², r̂], [1/r, W/r] and [1/r, r̂]. The other five are

[p², W/r] = +iW{p, r⁻²},

[J²/r², Tp] = −iW{r⁻², p} + ½{J², T}(−2i r⁻³),

[J²/r², W/r] = +i{J², T} r⁻³,

[J²/r², −Z r̂] = −2iZ T r⁻²,

[−2Z/r, Tp] = −2Z T (−i r⁻²) = +2iZ T r⁻².

The W terms cancel, the {J², T} terms cancel and the ZT terms cancel, so [H, R] = 0. For an unmatched coefficient, H_λ = H + (λ − s²)/r², and only Tp fails to commute with r⁻²:

[H_λ, R] = (λ − s²) T [r⁻², p] = −2i(λ − s²)T/r³ = −2(λ − s²)(i r̂×J + r̂)/r³.  (15)

This R is conserved only for λ = s².

### The products R×R, R² and R·J

Expanding R×R with (14), radial factors ordered as they arise,

R×R = (T×T)p² + (T×W)p r⁻¹ + (W×T) r⁻¹p + (W×W)r⁻² − Z(T×r̂ + r̂×T)p − Z(W×r̂ + r̂×W)r⁻¹.

The bracket with T and r̂ vanishes by (8). In the last bracket the part sJ of W gives s(J×r̂ + r̂×J) = 2is r̂ by (5). The first form in (12) gives r̂×(r̂J² + iT) = −i(s r̂ + J), and the second gives (J² r̂ − iT)×r̂ = −i(s r̂ + J). The sum is

W×r̂ + r̂×W = −2iJ.  (16)

The commutator of J² with (10) vanishes on the right, and on the left the product rule and (13) give −2i(W×T + T×W). So W×T = −T×W. The commutator of J² with T×W + W×T = 0 gives −4iW×W + iT×{J², T} + i{J², T}×T = 0, that is

4W×W = (T×T)J² + J²(T×T) + 2ε_ijk T_j J² T_k.

In the last term J²T_k = T_k J² − 2iW_k, so it equals 2(T×T)J² − 4iT×W. With (10),

W×W + iT×W = −iJJ².  (17)

The two mixed terms of R×R combine into (T×W)[p, 1/r] = i(T×W)/r². Then

R×R = −iJp² − iJJ²/r² + 2iZJ/r = −iHJ.  (18)

Since [R_i, R_j] is antisymmetric, it equals ε_ijk(R×R)_k, so [R_i, R_j] = −iε_ijk H J_k.

The square has the same structure with dots:

R² = T²p² + (T·W)p r⁻¹ + (W·T) r⁻¹p + W² r⁻² − Z(T·r̂ + r̂·T)p − Z(W·r̂ + r̂·W)r⁻¹ + Z².

By (8), T·r̂ + r̂·T = 0. The first form in (12) gives r̂·W = −s² + J² + i(−i) = T², and the second gives W·r̂ = −s² + J² − i(i) = T². By (9), T² commutes with J², and [J², T·T] = −2i(W·T + T·W) then gives W·T = −T·W. A second commutator gives 4W² = T²J² + J²T² + 2T_k J² T_k = 4J²T² − 4iT·W, so W² + iT·W = J²T². The mixed terms give i(T·W)/r² as before, and

R² = Z² + T²(p² + J²/r² − 2Z/r) = Z² + H(J² − s² + 1).  (19)

Finally W·J = sJ² + (r̂·J)J² + iT·J = 0, where J² was moved through J. With T·J = 0 this leaves R·J = −Z r̂·J. R is a vector operator, so Σ_i [J_i, R_i] = 0 and

R·J = J·R = sZ.  (20)

The commutators (3) and (18) contain no s; the monopole enters through the term −s² in (19) and through this constant: for s = 0 the Runge–Lenz vector is perpendicular to the angular momentum. In the classical limit, r·R = L·J − Zr = J² − s² − Zr and r·J = −sr, so for s ≠ 0 the orbit satisfies r·(R − (Z/s)J) = J² − s². It lies in a fixed plane, which misses the centre whenever J² > s², and the intersection of that plane with the cone (4) is a conic section.

### The algebra on a bound level

All relations so far are identities between differential operators away from r = 0 and the singular axis, and they hold for any real s. The next step needs an assumption about states: on the space of eigenfunctions of H with a given E < 0, the operators J and R are Hermitian and map the space into itself. Part II proves this when 2s is an integer. On that space H is the number E. Put K = R/√(−E) and define a positive real number n by n = Z/√(−E). Equations (3) and (18) become

[J_i, J_j] = iε_ijk J_k,  [J_i, K_j] = iε_ijk K_k,  [K_i, K_j] = iε_ijk J_k,  (21)

which is so(4). For E > 0 the Hermitian rescaling is R/√E, the last sign in (21) is reversed and the algebra is so(3,1); at E = 0 the components of R commute.

Let J1 = (J + K)/2 and J2 = (J − K)/2. Since [K_i, J_j] = −iε_jik K_k = iε_ijk K_k,

[J1_i, J1_j] = (i/4)ε_ijk(J + K + K + J)_k = iε_ijk J1_k,

[J2_i, J2_j] = (i/4)ε_ijk(J − K − K + J)_k = iε_ijk J2_k,

[J1_i, J2_j] = (i/4)ε_ijk(J − K + K − J)_k = 0.

These are two commuting angular momenta with J = J1 + J2 and K = J1 − J2. Dividing (19) by −E gives K² = n² − J² + s² − 1, and dividing (20) by √(−E) gives J·K = K·J = sn. Therefore

J1² = ¼(J² + K² + 2J·K) = ¼((n + s)² − 1),  J2² = ¼((n − s)² − 1).  (22)

Both are numbers on the level. A Hermitian angular momentum has square j(j + 1) = ¼((2j + 1)² − 1) with 2j a non-negative integer, so

2j1 + 1 = |n + s|,  2j2 + 1 = |n − s|.

The absolute values are removed by excluding two cases. If n = |s|, one right-hand side is zero, which no j ≥ 0 allows. If n < |s|, the right-hand sides add up to 2|s|, so j1 + j2 = |s| − 1. The sum J1 + J2 would then have j ≤ |s| − 1 and J² ≤ s² − |s| < s², against (4). So n > |s|, and

j1 = (n − 1 + s)/2,  j2 = (n − 1 − s)/2.  (23)

The difference gives s = j1 − j2, so 2s is an integer. The smaller label is (n − 1 − |s|)/2, so n − 1 − |s| is a non-negative integer and E = −Z²/n² with n = |s| + 1, |s| + 2, …. One copy of (j1, j2) has dimension (2j1 + 1)(2j2 + 1) = n² − s² and contains j = |j1 − j2|, …, j1 + j2, that is j = |s|, …, n − 1, once each. The eigenvalues of K_z at fixed J_z = m are m1 − m2 with m1 + m2 = m.

The argument shows that any bound level must have such an n and must consist of a whole number of copies of (j1, j2). It does not show that every allowed n occurs, nor that it occurs in one copy.

The group follows from a rotation by 2π. SO(4) is SU(2)×SU(2) with the element (−1, −1) identified with the unit, so a representation (j1, j2) belongs to SO(4) only if that element acts as +1. It is exp(2πiJ1_z)exp(2πiJ2_z) = exp(2πiJ_z) and acts as (−1)^(2j1 + 2j2) = (−1)^(2n − 2) = (−1)^(2s). For integer s the level carries SO(4); for half-odd s one label is integer, the other half-odd, and the group is Spin(4).

The inequality of the labels is tied to parity. Under inversion r̂ and K change sign and J does not, so J1 and J2 are exchanged. For s = 0 inversion is a symmetry of H and acts within a level, which requires j1 = j2 = (n − 1)/2 and gives the n² states of hydrogen. For s ≠ 0 inversion is incompatible with r̂·J = −s: it maps the system with s onto the system with −s, which has the same energies and exchanged labels.

## Part II. Derivation by separation of variables, and comparison

This part takes from Part I the following. The Hamiltonian is H_λ = p² + (J² − s² + λ)/r² − 2Z/r in Rydberg units, with p = −i(1/r)∂_r r and J = r×π − s r̂, and H is the case λ = s² (equation (11)). The potential A_N = φ̂ s(1 − cosθ)/(r sinθ) is singular on the negative z axis. The derivation of the spectrum uses, besides these, only the angular momentum algebra J×J = iJ. The later link to the symmetry uses T = r̂×J − i r̂, W = sJ + ½{J², r̂}, the relations [J², r̂] = 2iT and [J², T] = −2iW (equation (13)), R = Tp + W/r − Z r̂, K = R/√(−E), and the labels j1 = (n − 1 + s)/2, j2 = (n − 1 − s)/2.

### Two gauges and the quantization of s

The potential A_S = −φ̂ s(1 + cosθ)/(r sinθ) has the same curl and is singular on the positive z axis instead. The difference is A_N − A_S = φ̂ 2s/(r sinθ) = 2s∇φ. If ψ_N = e^(2isφ)ψ_S, then (−i∇ − A_N)ψ_N = e^(2isφ)(−i∇ − A_S)ψ_S, so the two functions describe one state. The physical assumption of this derivation is that the singular lines are artefacts of the gauge: ψ_N is a single-valued function regular on the positive axis, and ψ_S is a single-valued function regular on the negative axis.

The operator J in the gauge A_N follows from r̂×θ̂ = φ̂ and r̂×φ̂ = −θ̂:

J = −iφ̂ ∂_θ + iθ̂ (1/sinθ)∂_φ + θ̂ s(1 − cosθ)/sinθ − s r̂.

The z components of φ̂, θ̂, r̂ are 0, −sinθ, cosθ, so J_z = −i∂_φ − s(1 − cosθ) − s cosθ = −i∂_φ − s. An eigenfunction of J_z with eigenvalue m has ψ_N ∝ e^(i(m+s)φ) and ψ_S ∝ e^(i(m−s)φ). Single-valuedness makes m + s and m − s integers, so 2s is an integer. This is the Dirac quantization condition.

The combinations x ± iy of φ̂, θ̂, r̂ are ±i e^(±iφ), cosθ e^(±iφ), sinθ e^(±iφ). The terms in s give s e^(±iφ)[(1 − cosθ)cosθ − sin²θ]/sinθ = −s e^(±iφ)(1 − cosθ)/sinθ. On f(θ)e^(i(m+s)φ) the term i cotθ ∂_φ gives −(m + s)cotθ, and together

J_± = e^(±iφ)[±∂_θ − b_m],  b_m = (m cosθ + s)/sinθ.  (24)

The algebra of J gives J² = J_−J_+ + J_z² + J_z. J_− acts at m + 1, where b_(m+1) = b_m + cotθ, so

J_−J_+ f = (−∂_θ − b_m − cotθ)(f′ − b_m f) = −f″ − cotθ f′ + (b_m′ + b_m cotθ + b_m²) f.

Here b_m′ = −(m + s cosθ)/sin²θ, so b_m′ + b_m cotθ = −m(1 − cos²θ)/sin²θ = −m. Adding m² + m and combining b_m² + m² over sin²θ,

J² f = −f″ − cotθ f′ + (m² + 2ms cosθ + s²)/sin²θ · f.  (25)

The conserved vectors J and R have fixed the energies and so(4) labels that a bound level can have, on the assumption that both are Hermitian on the level and keep it invariant, and the two gauges have given the quantization of 2s and the explicit form of J². It remains to solve the angular and radial equations, to prove that assumption, and to show that every allowed n occurs with exactly one copy of (j1, j2).
